# Klein and Luttinger-Ward Functionals in GW: Stationarity and Second-Order Errors: test program

```python
# Klein and Luttinger-Ward (LW) grand-potential functionals with the GW Phi.
#   Klein[G] = Phi - Tr(G0^-1 G - 1) - Tr ln(-G^-1)
#   LW[G]    = Phi - Tr(Sigma G) - Tr ln(Sigma - G0^-1),   Gbar = (G0^-1 - Sigma[G])^-1
# Under test: both are stationary and equal at G* = Gbar[G*];
#   Klein - LW = Tr[ln(1+X) - X], X = Gbar^-1 G - 1; second-order errors for G = G* + D:
#   E_K = -1/2 Tr[D (G^-1 D G^-1 - dSigma)], E_LW = -1/2 Tr[(D - G dSigma G) dSigma];
#   on an eigenmode (eigenvalue lam) of D -> G dSigma G: E_LW = lam E_K, Klein[Gbar]: lam^2 E_K.
# Tr = kT sum over Matsubara frequencies, orbitals and spin. Energies in aJ (1e-18 J).
# Model: two sites, hopping t, site energies +-Delta/2, on-site U, inter-site V, spin restricted.
# G(tau) is stored on Gauss nodes; tau <-> frequency maps are least-squares fits over poles with |beta*e| <= 300.
import numpy as np
from scipy import constants as sc
from scipy.special import zeta, logsumexp, expit

T, t, Delta, mu0 = 2000.0, 0.2, 0.1, 0.02
kT = sc.k*T/1e-18; beta = 1/kT; eV = 1e-18/sc.e
h = np.array([[Delta/2, -t], [-t, -Delta/2]]); I2 = np.eye(2); inv = np.linalg.inv
nt, N = 120, 400
tau = 0.5*(np.polynomial.legendre.leggauss(nt)[0] + 1)      # tau/(hbar beta)
x = np.sinh(np.linspace(-1, 1, 500)*np.arcsinh(300.0)); xp = x[x > 0]
wn = (2*np.arange(N) + 1)*np.pi*kT; nu = 2*np.arange(N)*np.pi*kT
kern = lambda tt, xx: np.exp(-np.outer(tt, xx) - np.logaddexp(0, -xx))
transfer = lambda src, dst: np.linalg.lstsq(src.T, dst.T, rcond=1e-13)[0].T
Kt = kern(tau, x); Kw = 1/(1j*wn[:, None] - x*kT)
Xf = transfer(-Kt, Kw.real) + 1j*transfer(-Kt, Kw.imag)
Xi = transfer(np.vstack([Kw.real, Kw.imag]), -Kt)
r_beta = transfer(Kt, kern(np.array([1.0]), x))[0]
Kbt = kern(tau, xp) + kern(tau, -xp)
Kbw = np.tanh(xp/2)*2*xp*kT/((xp*kT)**2 + nu[:, None]**2)
Xb, Xbi = transfer(Kbt, Kbw), transfer(Kbw, Kbt)
app = lambda X, A: (X @ A.reshape(len(A), 4)).reshape(-1, 2, 2)
to_w = lambda A: app(Xf, A)
to_tau = lambda A: app(Xi, np.concatenate([A.real, A.imag]))
density = lambda G: -np.tensordot(r_beta, G, 1)
tr = lambda A: np.einsum('nii->n', A)

def lndet1p(Y):                                  # ln|det(1+Y)| for 2x2 blocks
    z = tr(Y) + Y[:, 0, 0]*Y[:, 1, 1] - Y[:, 0, 1]*Y[:, 1, 0]
    return 0.5*np.log1p(2*z.real + abs(z)**2)

def tailsum(f, shift):                           # sum to infinity, tail fitted to even powers
    p = np.array([2., 4., 6., 8.]); y = np.arange(N//2, N) + shift
    a = np.linalg.lstsq((N/y[:, None])**p, f[N//2:], rcond=None)[0]
    return f.sum() + np.sum(a*float(N)**p*zeta(p, N + shift))
Tr = lambda f: 4*kT*tailsum(np.real(f), 0.5)     # spin x (+-omega)

def static(heff, mu):                            # G(tau), density matrix, grand potential
    e, u = np.linalg.eigh(heff); y = beta*(e - mu)
    return (-np.einsum('tk,ik,jk->tij', kern(tau, y), u, u), (u*expit(-y)) @ u.T,
            -2*kT*np.logaddexp(0, -y).sum())
sig_hf = lambda rho, v: np.diag(v @ (2*np.diag(rho))) - v*rho

class Model:
    def __init__(self, U, V, s=1.0, dmu=0.0):
        self.v = s*np.array([[U, V], [V, U]]); self.mu = mu0 + s*(U/2 + V) + dmu
        self.G0inv = (1j*wn + self.mu)[:, None, None]*I2 - h
        _, self.rho0, self.Om0 = static(h, self.mu)
        rho = static(h, mu0)[1]
        for _ in range(2000):
            self.Ghf, new, self.Omhf = static(h + sig_hf(rho, self.v), self.mu)
            err = abs(new - rho).max(); rho = rho + 0.3*(new - rho)
            if err < 1e-13: break
        assert err < 1e-13
        G = self.Ghf
        for _ in range(2000):
            R = self.dyson(G) - G; G = G + 0.3*R
            if abs(R).max() < 1e-11: break
        assert abs(R).max() < 1e-11
        self.G, self.Gw = G, to_w(G); self.Nel = 2*np.trace(density(G))
        self.ref = self.omega(G)
    def sigma(self, G):
        P = app(Xb, -2*G*G[::-1]); W = inv(I2 - self.v @ P) @ self.v; Wc = app(Xbi, W - self.v)
        return sig_hf(density(G), self.v), to_w(-G*Wc), P, W, Wc
    def dyson(self, G):
        S, Sc = self.sigma(G)[:2]
        return to_tau(inv(self.G0inv - S - Sc))
    def dsigma(self, D, G, data):                # analytic kernel acting on D
        W, Wc = data[3:]; dP = app(Xb, -2*(D*G[::-1] + G*D[::-1]))
        return sig_hf(density(D), self.v) + to_w(-D*Wc - G*app(Xbi, W @ dP @ W))
    def omega(self, G):                          # Klein - Omega0, LW - Omega0, Phi
        S, Sc, P = self.sigma(G)[:3]; rho = density(G); n = 2*np.diag(rho); Gw = to_w(G)
        f = lndet1p(-self.v @ P) + tr(self.v @ P)
        Phi = 0.5*n @ self.v @ n - np.sum(self.v*rho*rho.T) + 0.5*kT*(2*tailsum(f, 0.0) - f[0])
        Y = self.G0inv @ Gw - I2; G0 = inv(self.G0inv)
        trSG = 2*np.sum(S*rho) + Tr(tr(Sc @ Gw))
        trln = Tr(lndet1p(-G0 @ (S + Sc)) + tr(G0 @ S).real) - 2*np.sum(S*self.rho0)
        return np.array([Phi + Tr(lndet1p(Y) - tr(Y).real), Phi - trSG - trln, Phi])
    def second_order(self, D):
        dS = self.dsigma(D, self.G, self.sigma(self.G)); Dw = to_w(D); Gi = inv(self.Gw)
        m = Tr(tr(Gi @ Dw @ Gi @ Dw))
        return 0.5*(Tr(tr(Dw @ dS)) - m), 0.5*Tr(tr((self.Gw @ dS @ self.Gw - Dw) @ dS)), m
    def exact(self):
        a = np.array([[0., 1], [0, 0]]); Z = np.diag([1., -1]); c = []
        for k in range(4):
            op = np.eye(1)
            for j in range(4): op = np.kron(op, Z if j < k else (a if j == k else I2))
            c.append(op)
        n = [o.T @ o for o in c]                 # index = 2*site + spin
        H = sum(h[i, j]*c[2*i+sp].T @ c[2*j+sp] for i in range(2) for j in range(2) for sp in range(2))
        H = H + self.v[0, 0]*(n[0] @ n[1] + n[2] @ n[3]) + self.v[0, 1]*(n[0]+n[1]) @ (n[2]+n[3])
        return -kT*logsumexp(-beta*np.linalg.eigvalsh(H - self.mu*sum(n)))

def slope_curv(func, G, D, e=2e-3):              # linear and quadratic Taylor coefficients
    f = [func(G + k*e*D) for k in (-2, -1, 0, 1, 2)]
    return ((8*(f[3]-f[1]) - (f[4]-f[0]))/(12*e),
            (16*(f[3]+f[1]) - f[4] - f[0] - 30*f[2])/(24*e*e))
unit = lambda D: D/abs(D).max()
close = lambda a, b: abs(a - b) < 1e-4*abs(b) + 1e-6

def modes(M, count):
    data = M.sigma(M.G)
    def unpack(c):
        c = c.reshape(3, nt); D = np.zeros((nt, 2, 2))
        D[:, 0, 0], D[:, 1, 1], D[:, 0, 1], D[:, 1, 0] = c[0], c[1], c[2], c[2]
        return D
    J = np.zeros((3*nt, 3*nt))
    for k, c in enumerate(np.eye(3*nt)):
        B = to_tau(M.Gw @ M.dsigma(unpack(c), M.G, data) @ M.Gw)
        J[:, k] = np.concatenate([B[:, 0, 0], B[:, 1, 1], B[:, 0, 1]])
    lam, vec = np.linalg.eig(J); print(f"spectral radius of Jacobian on real symmetric, spin-restricted D = {abs(lam).max():.5f}")
    out = []
    for k in [k for k in np.argsort(-abs(lam)) if abs(lam[k].imag) < 1e-12][:count]:
        l, D = lam[k].real, unit(unpack(vec[:, k].real)); m = M.second_order(D)[2]
        assert abs((M.dyson(M.G + 1e-3*D) - M.dyson(M.G - 1e-3*D))/2e-3 - l*D).max() < 1e-4
        cK, cL = slope_curv(M.omega, M.G, D)[1][:2]
        cKbar = slope_curv(lambda G: M.omega(M.dyson(G)), M.G, D)[1][0]
        assert close(cK, -0.5*(1 - l)*m) and close(cL, l*cK) and close(cKbar, l*l*cK)
        print(f"mode lam = {l:.5f}: m = {m:.5f}, cK = {cK:.5f}, cLW = {cL:.5f}, cK[Gbar] = {cKbar:.5f} aJ")
        print(f"  ratios cLW/cK = {cL/cK:.5f}, cK[Gbar]/cK = {cKbar/cK:.5f}, lam^2 = {l*l:.5f}")
        out.append((l, D, m, cK, cL))
    return out

def report(M):
    Om = M.Om0 + M.ref[0]; assert abs(M.ref[0] - M.ref[1]) < 1e-10
    print(f"U = {M.v[0,0]:.2f}, V = {M.v[0,1]:.2f}, mu = {M.mu:.2f} aJ; N(G*) = {M.Nel:.6f}")
    print(f"Omega0 = {M.Om0:.8f} aJ, Phi[G*] = {M.ref[2]:.8f} aJ, exact Omega = {M.exact():.8f} aJ")
    print(f"Klein[G*] = {Om:.9f} aJ = {Om*eV:.7f} eV; LW[G*] = {M.Om0 + M.ref[1]:.9f} aJ")
    o = M.omega(M.Ghf); E = o[:2] - M.ref[0]; E2 = M.second_order(M.Ghf - M.G)
    S, Sc = M.sigma(M.Ghf)[:2]; X = (M.G0inv - S - Sc) @ to_w(M.Ghf) - I2
    gap = Tr(lndet1p(X) - tr(X).real); assert abs(o[0] - o[1] - gap) < 1e-10
    print(f"HF input: N = {2*np.trace(density(M.Ghf)):.6f}, max|G_HF - G*|(tau) = {abs(M.Ghf - M.G).max():.5f}")
    print(f"Klein[HF] = {M.Om0 + o[0]:.8f} aJ, LW[HF] = {M.Om0 + o[1]:.8f} aJ")
    print(f"Klein error = {E[0]:.4e} aJ = {E[0]*eV:.4e} eV; second order {E2[0]:.4e} aJ")
    print(f"LW error = {E[1]:.4e} aJ = {E[1]*eV:.4e} eV; second order {E2[1]:.4e} aJ")
    print(f"LW/Klein error ratio = {E[1]/E[0]:.4f}; Klein[Gbar[HF]] error = {M.omega(M.dyson(M.Ghf))[0] - M.ref[0]:.4e} aJ")
    print(f"Tr[ln(1+X)-X] = {gap:.6e} aJ, -Tr X^2/2 = {-0.5*Tr(tr(X @ X)):.6e} aJ")

print(f"t = {t}, Delta = {Delta}, mu0 = {mu0} aJ, T = {T:.0f} K, kT = {kT:.6f} aJ")
print(f"hbar omega_0 = {wn[0]:.6f} aJ, omega_0 = {wn[0]*1e-18/sc.hbar:.5e} 1/s")
U, V = 0.4, 0.2; M = Model(U, V); report(M)

# closed form of the Klein trace terms for a static G
data = M.sigma(M.Ghf); S, Sc = data[:2]; Gh = to_w(M.Ghf); oh = M.omega(M.Ghf)
assert abs(oh[0] - oh[2] - (M.Omhf - M.Om0 - 2*np.sum(S*density(M.Ghf)))) < 1e-10
# gradients away from self-consistency
D = unit(M.G - M.Ghf); Dw = to_w(D); g = slope_curv(M.omega, M.Ghf, D)[0]
gf = [Tr(tr((S + Sc - M.G0inv + inv(Gh)) @ Dw)),
      Tr(tr((inv(M.G0inv - S - Sc) - Gh) @ M.dsigma(D, M.Ghf, data))), Tr(tr((S + Sc) @ Dw))]
assert abs(g - gf).max() < 2e-8 and abs(g[:2]).min() > 1e-6
print(f"slopes at G_HF: Klein {g[0]:.6e}, LW {g[1]:.6e}, Phi {g[2]:.6e} aJ")
# stationarity and curvature at G*
E_dyn = 3.0; dyn = (1/(1j*wn - E_dyn) + 1/(1j*wn + E_dyn))[:, None, None]
dirs = {"to HF": unit(M.Ghf - M.G), "static": unit(to_tau(M.Gw @ np.diag([1., -1]) @ M.Gw)),
        "dynamic": unit(to_tau(dyn*(M.Gw @ M.Gw)))}
print(f"dynamic direction: D = G A G, poles of A at +-{E_dyn} aJ; on the tau nodes all directions have max|D(tau)| = 1")
curv = {}
for name, D in dirs.items():
    g, c = slope_curv(M.omega, M.G, D); f = M.second_order(D); curv[name] = (c[0], f[2])
    assert abs(g[:2]).max() < 2e-8 and close(c[0], f[0]) and close(c[1], f[1])
    print(f"{name}: slopes K {g[0]:.1e}, LW {g[1]:.1e}, Phi {g[2]:.4f} aJ; m = {f[2]:.5f} aJ")
    print(f"  curvature K {c[0]:.6f} (formula {f[0]:.6f}), LW {c[1]:.6f} (formula {f[1]:.6f}) aJ")
assert curv["static"][0] > 0 > curv["dynamic"][0] and curv["static"][1] < 0 < curv["dynamic"][1]
ds = M.sigma(M.G); A, B = dirs["static"], dirs["dynamic"]
kab, kba = Tr(tr(to_w(A) @ M.dsigma(B, M.G, ds))), Tr(tr(to_w(B) @ M.dsigma(A, M.G, ds)))
assert abs(kab - kba) < 1e-8
print(f"kernel symmetry: <A,KB> = {kab:.8f}, <B,KA> = {kba:.8f} aJ")
md = modes(M, 2); Gi = inv(M.Gw)
assert abs(Tr(tr(Gi @ to_w(md[0][1]) @ Gi @ to_w(md[1][1])))) < 1e-5*np.sqrt(abs(md[0][2]*md[1][2]))
assert abs(md[0][0]) < 1 and abs(md[0][4]) < abs(md[0][3])
# the common value: mu derivative and coupling-constant integral
a, b = Model(U, V, dmu=5e-4), Model(U, V, dmu=-5e-4)
dmu = (a.Om0 + a.ref[0] - b.Om0 - b.ref[0])/1e-3; assert abs(dmu + M.Nel) < 1e-5
Om = static(h, mu0)[2]
for y, w in zip(*np.polynomial.legendre.leggauss(8)):
    s = 0.5*(y + 1); Q = Model(U, V, s); S, Sc = Q.sigma(Q.G)[:2]
    Om += 0.5*w*((np.sum(S*density(Q.G)) + 0.5*Tr(tr(Sc @ Q.Gw)))/s - (U/2 + V)*Q.Nel)
assert abs(Om - M.Om0 - M.ref[0]) < 1e-8
print(f"-dOmega*/dmu = {-dmu:.6f}; coupling-constant integral = {Om:.9f} aJ")
# weak-coupling exponents, HF input
errs = []
for s in (0.03, 0.06, 0.12):
    Q = Model(U, V, s); o = Q.omega(Q.Ghf)
    errs.append([o[0] - Q.ref[0], o[1] - Q.ref[1], Q.Om0 + Q.ref[0] - Q.exact()])
    print(f"s = {s}: E_K = {errs[-1][0]:.4e}, E_LW = {errs[-1][1]:.4e}, GW - exact = {errs[-1][2]:.4e} aJ")
errs = np.abs(errs); p = 2*np.log2(errs[1]/errs[0]) - np.log2(errs[2]/errs[1])
assert abs(p - np.array([4, 5, 2])).max() < 0.2
print(f"exponents extrapolated linearly to s = 0 (overshoots for LW): Klein {p[0]:.3f}, LW {p[1]:.3f}, GW - exact {p[2]:.3f}")
# stronger interaction: a mode with |lam| > 1
M2 = Model(0.8, 0.0); report(M2); m2 = modes(M2, 1)[0]
assert abs(m2[0]) > 1 and abs(m2[4]) > abs(m2[3])
print("done: every assertion held")
```

Printed output:

```
t = 0.2, Delta = 0.1, mu0 = 0.02 aJ, T = 2000 K, kT = 0.027613 aJ
hbar omega_0 = 0.086749 aJ, omega_0 = 8.22597e+14 1/s
U = 0.40, V = 0.20, mu = 0.42 aJ; N(G*) = 2.000043
Omega0 = -1.68002392 aJ, Phi[G*] = 0.29371303 aJ, exact Omega = -0.95970667 aJ
Klein[G*] = -0.960066747 aJ = -5.9922653 eV; LW[G*] = -0.960066747 aJ
HF input: N = 2.000055, max|G_HF - G*|(tau) = 0.01070
Klein[HF] = -0.96030262 aJ, LW[HF] = -0.96002844 aJ
Klein error = -2.3588e-04 aJ = -1.4722e-03 eV; second order -2.3652e-04 aJ
LW error = 3.8310e-05 aJ = 2.3911e-04 eV; second order 3.7118e-05 aJ
LW/Klein error ratio = -0.1624; Klein[Gbar[HF]] error = -2.7684e-06 aJ
Tr[ln(1+X)-X] = -2.741879e-04 aJ, -Tr X^2/2 = -2.761171e-04 aJ
slopes at G_HF: Klein 4.402511e-02, LW -7.274582e-03, Phi 2.800603e-01 aJ
dynamic direction: D = G A G, poles of A at +-3.0 aJ; on the tau nodes all directions have max|D(tau)| = 1
to HF: slopes K 9.0e-10, LW -2.5e-10, Phi -0.2734 aJ; m = 3.52172 aJ
  curvature K -2.065600 (formula -2.065600), LW 0.324159 (formula 0.324159) aJ
static: slopes K 7.9e-11, LW -6.8e-13, Phi 0.0757 aJ; m = -2.58416 aJ
  curvature K 1.324247 (formula 1.324247), LW -0.032004 (formula -0.032004) aJ
dynamic: slopes K 8.1e-11, LW 7.7e-11, Phi 0.4677 aJ; m = 12.66537 aJ
  curvature K -6.957457 (formula -6.957457), LW 0.639281 (formula 0.639281) aJ
kernel symmetry: <A,KB> = -0.18109008, <B,KA> = -0.18109008 aJ
spectral radius of Jacobian on real symmetric, spin-restricted D = 0.11136
mode lam = -0.11136: m = 1.73773, cK = -0.96562, cLW = 0.10753, cK[Gbar] = -0.01197 aJ
  ratios cLW/cK = -0.11136, cK[Gbar]/cK = 0.01240, lam^2 = 0.01240
mode lam = 0.10143: m = -3.01476, cK = 1.35449, cLW = 0.13738, cK[Gbar] = 0.01393 aJ
  ratios cLW/cK = 0.10143, cK[Gbar]/cK = 0.01029, lam^2 = 0.01029
-dOmega*/dmu = 2.000043; coupling-constant integral = -0.960066747 aJ
s = 0.03: E_K = -1.0930e-09, E_LW = 3.3475e-12, GW - exact = -9.1637e-06 aJ
s = 0.06: E_K = -1.6336e-08, E_LW = 1.0610e-10, GW - exact = -3.4806e-05 aJ
s = 0.12: E_K = -2.2891e-07, E_LW = 3.2698e-09, GW - exact = -1.2532e-04 aJ
exponents extrapolated linearly to s = 0 (overshoots for LW): Klein 3.995, LW 5.027, GW - exact 2.002
U = 0.80, V = 0.00, mu = 0.42 aJ; N(G*) = 2.000181
Omega0 = -1.68002392 aJ, Phi[G*] = 0.29076513 aJ, exact Omega = -1.00740528 aJ
Klein[G*] = -0.971437656 aJ = -6.0632369 eV; LW[G*] = -0.971437656 aJ
HF input: N = 2.002143, max|G_HF - G*|(tau) = 0.08046
Klein[HF] = -0.99491512 aJ, LW[HF] = -0.96458570 aJ
Klein error = -2.3477e-02 aJ = -1.4653e-01 eV; second order -2.4958e-02 aJ
LW error = 6.8520e-03 aJ = 4.2767e-02 eV; second order 5.9544e-03 aJ
LW/Klein error ratio = -0.2919; Klein[Gbar[HF]] error = -9.3877e-04 aJ
Tr[ln(1+X)-X] = -3.032941e-02 aJ, -Tr X^2/2 = -3.412335e-02 aJ
spectral radius of Jacobian on real symmetric, spin-restricted D = 1.64843
mode lam = -1.64843: m = -2.47334, cK = 3.27523, cLW = -5.39898, cK[Gbar] = 8.89984 aJ
  ratios cLW/cK = -1.64843, cK[Gbar]/cK = 2.71732, lam^2 = 2.71732
done: every assertion held
```
